When a measured H/D capture ratio is not the reaction ratio

**Question**

Suppose I follow the loss of atomic hydrogen to traps in thermal SiO2, repeat the run with deuterium, and fit each decay to dn/dt = −kNn, where n is the density of mobile atoms and N the density of empty traps. Suppose the two rate constants have the ratio k_H/k_D ≈ 1.41. May I conclude that the capture reaction itself has an isotope ratio of 1.41, so that H and D face nearly the same reaction barrier? If not, what does the ratio measure, and when would it give the reaction ratio?

**Answer**

That conclusion does not follow. An atom must first reach the trap and then react there, and k contains both steps. If reaction at contact is fast, the ratio reports how fast the isotopes diffuse, and the reaction ratio may be quite different.

**The rate constant for one isotope**

Take dilute, identical, immobile spherical traps in a continuous medium. Atoms are neutral, diffuse with diffusivity D, and are captured irreversibly at the contact radius R. Let a be the intrinsic rate constant: the capture rate per trap divided by the atom density at contact. The measured k is the same capture rate divided by the density c∞ far from the trap.

In the steady state the inward flow through every sphere is the same, so r² dc/dr is a constant B, and

c(r) = c∞ − B/r.

The inward flow is 4πr²D dc/dr = 4πDB. At contact it must equal the reaction rate:

4πDB = a(c∞ − B/R).

Multiply by R, define d = 4πRD, and collect the terms in B:

B(d + a) = aRc∞, so B = aRc∞/(a + d).

Dividing the flow by c∞ gives the Collins–Kimball rate constant,

k = 4πDB/c∞ = ad/(a + d), or 1/k = 1/a + 1/d.

The two steps act as resistances in series. For a ≪ d the reaction sets the rate and k ≈ a. For a ≫ d diffusion sets it and k ≈ d.

**The ratio of two isotopes**

Define the intrinsic ratio ρ = a_H/a_D, the diffusivity ratio δ = D_H/D_D and the measured ratio S = k_H/k_D. Assume the same R for both isotopes, so that d_H/d_D = δ. Then

S = k_H(1/a_D + 1/d_D)
= (k_H/a_H)(a_H/a_D) + (k_H/d_H)(d_H/d_D).

Let w_H = k_H/d_H = a_H/(a_H + d_H). Then k_H/a_H = d_H/(a_H + d_H) = 1 − w_H, and

S = w_H δ + (1 − w_H) ρ.

The measured steady-state ratio is a weighted mean of the two ratios and lies between them. The weight w_H is the share of the total resistance for H that comes from diffusion. The halfway point is at a_H = d_H.

The limits need care, because the isotopes do not cross over together. For S to be close to δ, the term (1 − w_H)ρ must be small. When a_H ≫ d_H this term is about (d_H/a_H)(a_H/a_D) = d_H/a_D, so deuterium must also react fast at contact. For S to be close to ρ, reaction must be slow for both isotopes. If ρ and δ happen to be equal, S has that value in every regime.

If the contact radii differ, the fast limit is D_H R_H/(D_D R_D) instead of δ.

**A case in the middle of the crossover**

Take T = 300 K, k_BT = 0.02585 eV and R = 0.5 nm. For diffusion of H use a prefactor of 1×10⁻⁴ cm²/s and a barrier of 0.20 eV, rough values for atomic hydrogen in SiO2. This gives D_H = 4.37×10⁻⁸ cm²/s. For D assume the same barrier and a prefactor that scales as the inverse square root of the atomic mass, so δ = 1.414. Then

d_H = 4π(5×10⁻⁸ cm)(4.37×10⁻⁸ cm²/s) = 2.74×10⁻¹⁴ cm³/s.

For the contact step, let an atom in a shell 0.1 nm thick attempt reaction 10¹³ times per second. The prefactor is the shell volume times the attempt rate, 4πR²(0.1 nm)(10¹³ s⁻¹) = 3.14×10⁻⁹ cm³/s. Choose effective barriers of 0.300 eV for H and 0.335 eV for D, with equal prefactors. These describe a model trap, not a particular defect. They give

a_H = 2.87×10⁻¹⁴ cm³/s, a_D = 7.40×10⁻¹⁵ cm³/s, ρ = 3.87.

The weight is w_H = 2.87/(2.87 + 2.74) = 0.511, and

S = 0.511 × 1.414 + 0.489 × 3.872 = 2.62.

Reading 2.62 as the reaction ratio would give a barrier difference k_BT ln S = 0.025 eV, where the model has 0.035 eV.

Now change the contact barrier for H, holding the temperature, the diffusivities and ρ = 3.87 fixed:

0.05 eV: w_H = 0.9999, S = 1.41
0.20 eV: w_H = 0.980, S = 1.46
0.30 eV: w_H = 0.511, S = 2.62
0.40 eV: w_H = 0.021, S = 3.82
0.50 eV: w_H = 0.0005, S = 3.87

The first line reproduces your 1.41 with an intrinsic ratio of 3.87. If the isotope difference in the contact barrier is removed there, so that ρ = 1, S is still 1.41. In this limit the measurement does not distinguish the two cases.

**Can the intrinsic ratio be recovered?**

Solving the weighted mean for ρ gives

ρ = (S − w_H δ)/(1 − w_H).

This requires w_H, hence the absolute values of k_H and d_H, as well as δ. With w_H and δ held fixed, an error ΔS produces

Δρ = ΔS/(1 − w_H).

In the main case, an S that is 5% too high gives ρ = 4.14 instead of 3.87, which is 7% too high. At a contact barrier of 0.20 eV, the same relative error is ΔS = 0.073, and Δρ = 0.073/0.0196 ≈ 3.7, nearly as large as ρ itself. The inversion is useful only while reaction carries an appreciable share of the resistance.

**What a temperature series shows**

Write β = 1/(k_BT), and let a and d have constant prefactors and barriers E_c and E_diff. Since 1/a and 1/d grow as exp(βE_c) and exp(βE_diff),

d(1/k)/dβ = E_c/a + E_diff/d.

Multiplying by k gives the apparent barrier

E_app = −d ln k/dβ = (1 − w)E_c + wE_diff.

For H this is 0.249 eV. For D, w_D = 0.276 and the apparent barrier is 0.298 eV. The slope of ln S against β is the difference, 0.049 eV, although the intrinsic barrier gap is 0.035 eV.

To see why it is larger, write the H contact barrier as E_diff + Δ and that of D as E_diff + Δ + g. Subtracting the two apparent barriers gives

E_app,D − E_app,H = (w_H − w_D)Δ + (1 − w_D)g.

With Δ = 0.100 eV and g = 0.035 eV, the terms are 0.0235 eV and 0.0253 eV. The first arises because the two isotopes are at different points of the crossover. Thus the slope overstates the gap in this example, while k_BT ln S at 300 K understates it.

Between 200 K and 500 K, S falls from 6.8 to 1.56, while ρ falls from 7.6 to 2.25. Heating moves this system towards the diffusion limit because its contact barrier exceeds its diffusion barrier. If the order were reversed, heating would move it the other way.

**Before the steady state**

If the atoms start with uniform density, the first captures come from atoms already near the traps. Use x = r/R, τ = Dt/R², h = a/d and v = x(1 − c/c∞). The diffusion equation becomes ∂v/∂τ = ∂²v/∂x², with v = 0 at τ = 0. Its Laplace transform, with variable p, decays outwards as

V(x) = V₁ exp[−√p (x − 1)].

The contact condition ∂c/∂x = hc at x = 1 becomes v − ∂v/∂x = h(1 − v). Its transform is V₁(1 + √p) = h(1/p − V₁), so

V₁ = h/[p(1 + h + √p)].

With q = 1 + h, the standard inverse transform of 1/[p(q + √p)] is [1 − exp(q²τ) erfc(q√τ)]/q. Since k(t)/d = h[1 − v(1,τ)] and q − h = 1,

k(t) = [ad/(a + d)] [1 + h exp(q²τ) erfc(q√τ)].

At t = 0 the bracket is 1 + h and k = a, so the continuum ratio starts at ρ even when reaction is fast. For very large h and fixed τ > 0, the large-argument form of erfc gives

k(t) ≈ d[1 + R/√(πDt)].

The correction is larger for the slower isotope, so the ratio then lies below δ and rises towards it. For the 0.05 eV contact barrier it is 1.34 at 0.1 μs and 1.40 at 10 μs. The rule that S lies between ρ and δ therefore belongs to the steady state. The hop time for a 0.5 nm hop is about 10 ns, so the continuum formula should not be trusted at or below that time. Even at 0.1 μs only the sign of the effect is secure: on a cubic lattice of 0.5 nm hops with an absorbing site the ratio is about 1.385 there, not 1.34.

With N = 10¹⁷ cm⁻³, the H lifetime 1/(k_H N) in the main case is 0.7 ms. By then the transient changes S by 0.09% of its steady value, so it hardly matters for your decay fit under these conditions.

**A captured yield is a different measurement**

Suppose instead that you generate atoms uniformly and steadily in a film of thickness L, let both faces absorb them, and count the fraction captured by traps. With generation rate g₀ per volume,

D d²c/dz² − kNc + g₀ = 0, c(±L/2) = 0.

Let λ = √(D/(kN)). The solution is

c = (g₀/kN)[1 − cosh(z/λ)/cosh(L/(2λ))].

Integrating kNc over the film and dividing by g₀L gives the captured fraction

f = 1 − tanh(X)/X, X = L/(2λ).

For small X, tanh X ≈ X − X³/3, so f ≈ X²/3 = kNL²/(12D). The H/D yield ratio is then S/δ: faster diffusion also helps H to escape. For a thick film both fractions tend to 1, and so does their ratio. With the parameters of the main case, and k kept at its value for an unbounded medium, the yield ratio is 1.85 for 10 nm and 1.64 for 100 nm, although S is 2.62 in both estimates. In the 10 nm film the absorbing faces are close enough to the traps to change k itself, which this estimate leaves out. An image-sum estimate raises k by about 6% for H and 3% for D, so the yield ratio becomes about 1.90; for fast contact the rise in k is about 14% for both isotopes.

**How this relates to real oxides**

Two rough cases lie near opposite limits. Capture of atomic hydrogen by a silicon dangling bond is expected to have little or no barrier; the 0.05 eV case represents it, and the model then gives S ≈ δ. Atomic hydrogen can also remove H from a passivated Si–H bond, a second loss channel that the model of irreversible capture leaves out. Passivation of interface dangling bonds by molecular hydrogen has a large barrier, roughly 1.5 eV. Here the interface reflects molecules, so they arrive from a half-space and d = 2πRD. At 500 K, with a rough contact prefactor of 10⁻⁶ cm³/s, a prefactor of 5×10⁻⁴ cm²/s and a barrier of 0.45 eV for diffusion, a/d is about 2×10⁻⁷. The model then gives S = ρ to the digits worth quoting; with an assumed H2/D2 barrier gap of 0.035 eV both are 2.25. The 0.30 eV trap was chosen to sit between these cases. Thin device oxides break the assumption of an unbounded medium, and a yield measured in them can differ from S as the film example shows.

The continuum picture is also strained, because a hop is about as long as R. Consider a simple cubic lattice of spacing ℓ with one trap site, where atoms react at rate κ. Each visit to a site lasts ℓ²/(6D) on average, and a walker starting at the trap site without reaction would make G₀ = 1.516 visits to it in total, counting the first. Capture lowers the density there according to

c₀ = c∞ − κc₀G₀ℓ²/(6D).

Since k = κℓ³c₀/c∞ and a = κℓ³,

1/k = 1/a + G₀/(6Dℓ).

The series law and the weighted mean survive, with d = 6Dℓ/G₀. For ℓ = 0.5 nm and a held fixed, d_H falls to 8.6×10⁻¹⁵ cm³/s and S from 2.62 to 1.98.

Uncertainty in the diffusion barrier matters as much. Raising it by 0.05 eV for both isotopes, with the contact constants fixed, gives S = 1.71; lowering it by the same amount gives 3.55. This is a sensitivity estimate, not a treatment of the distribution of barriers in a glass. Tunnelling through the diffusion barrier can change δ itself. For a parabolic barrier with energy quantum ħω, let u = ħω/(k_BT) and let ε be the energy measured from the barrier top in units of k_BT. The transmission is 1/[1 + exp(−2πε/u)]. Its thermal average multiplies the classical rate by ∫ exp(−ε)/[1 + exp(−2πε/u)] dε = (u/2)/sin(u/2), for u < 2π. Take ħω = 0.10 eV for H, an assumed value, and a quantum smaller by √2 for D. The factors are then 2.07 and 1.40, so δ becomes 2.09. Because d_H also rises by the factor 2.07, w_H falls to 0.34 with the contact constants fixed, and S becomes 3.28. These figures depend on the barrier shape: an Eckart barrier of the same height and curvature gives δ = 1.98 and S = 3.22, and a smooth cosine barrier of 0.20 eV over 0.5 nm has ħω of only 0.026 eV and gives δ ≈ 1.45. Zero-point energy is left out and can move δ either way; stiff transverse modes at the barrier top can push it below 1.41. So the 2.62 illustrates the crossover and does not predict the ratio for an oxide.

For your experiment, a ratio near 1.41 is compatible with a diffusion-limited rate and leaves the reaction ratio open. To assign it to the reaction without knowing δ, you need evidence that k is far below d for both isotopes, by a margin larger than the uncertainty in d. In the lattice comparison alone, d changes by a factor of about three. Inside the crossover the inversion needs d as well as δ: inverting the lattice result S = 1.98 with the continuum d gives ρ = 2.2 instead of 3.87. The case S = δ is an exception. With δ = 1.41 known independently, a measured 1.41 means ρ ≈ 1.41 as long as reaction is shown to carry an appreciable share of the resistance; at w_H = 0.5 a 5% error in S leaves ρ between 1.27 and 1.55. The numerical output below lists the values used here.

Numbers as computed

```
Temperature 300 K; kT = 0.02585 eV
Contact radius 0.50 nm; shell 0.10 nm
Attempt rate 1.0e+13 1/s; contact prefactor 3.142e-09 cm3/s
Diffusion: prefactor 1.0e-04 cm2/s, barrier 0.20 eV
Contact barriers H, D: 0.300, 0.335 eV
Trap density 1.0e+17 cm^-3; H density 1.0e+13 cm^-3
Diffusivity H, D: 4.367e-08, 3.089e-08 cm2/s
Diffusion-limited d_H, d_D: 2.744e-14, 1.941e-14 cm3/s
Contact constants a_H, a_D: 2.867e-14, 7.403e-15 cm3/s
Capture constants k_H, k_D: 1.402e-14, 5.359e-15 cm3/s
Weights w_H, w_D: 0.5110, 0.2761
Intrinsic ratio rho = 3.872; diffusivity ratio = 1.4137
Measured ratio S = 2.616
Barrier gap misread as kT ln S: 0.0249 eV
Midpoint contact barrier: 0.3011 eV
S 5% high gives rho = 4.140 (6.9% high)
Apparent barriers H, D: 0.2489, 0.2977 eV
Gap from slope of ln S: 0.0488 eV; true 0.0350 eV
Barrier 0.05 eV: a_H/d_H = 1.655e+04, w_H = 0.99994, S = 1.4138
Barrier 0.20 eV: a_H/d_H = 5.000e+01, w_H = 0.98039, S = 1.4619
Barrier 0.30 eV: a_H/d_H = 1.045e+00, w_H = 0.51096, S = 2.6161
Barrier 0.40 eV: a_H/d_H = 2.183e-02, w_H = 0.02137, S = 3.8198
Barrier 0.50 eV: a_H/d_H = 4.562e-04, w_H = 0.00046, S = 3.8712
T 200 K: w_H = 0.1312, rho = 7.620, S = 6.806
T 300 K: w_H = 0.5110, rho = 3.872, S = 2.616
T 400 K: w_H = 0.7332, rho = 2.760, S = 1.773
T 500 K: w_H = 0.8308, rho = 2.253, S = 1.556
Barrier 0.05 eV, no isotope gap (rho = 1): S = 1.4136
H2 inputs: 500 K, contact 1.0e-06 cm3/s, 1.50 eV
H2 diffusion: 5.0e-04 cm2/s, 0.45 eV
H2: a = 7.60e-22, d = 4.57e-15 cm3/s, a/d = 1.7e-07
H2/D2: rho = 2.2531, S = 2.2531
Time R^2/D = 57.3 ns; hop time = 9.54 ns
t = 0.1 us: S main 2.815, S fast contact 1.338
t = 10.0 us: S main 2.636, S fast contact 1.403
H lifetime 0.713 ms; S shift then 0.092 %
Lattice return sum G0 = 1.51639; hop length 0.50 nm
Lattice hops: d_H = 8.639e-15 cm3/s, w_H = 0.768, S = 1.983
Diffusion barrier +/-0.05 eV: D factor 6.92, S = 1.712 / 3.550
Tunnelling, quantum 0.10 eV: factors H, D 2.069, 1.397
Tunnelling: diffusivity ratio 2.094, S = 3.276
Film 10 nm: H captured 0.0027, H/D yield ratio 1.848
Film 100 nm: H captured 0.2027, H/D yield ratio 1.645
Thin-film yield limit S/delta = 1.851
H-H recombination / trap capture = 3.91e-04
Release over 2.5 eV at 500 K: 6.3e-13 1/s
Coulomb range if both charged: 14.3 nm
```
